# Steady Preferential Sputtering and Emitted Composition of a Binary Target: verification in Python

```python
"""Steady preferential sputtering of a binary target A-B.

Result under test: with component yields y_A, y_B (atoms per ion per unit
surface fraction) and bulk fractions b_A, b_B, the steady state has
    emitted fraction of A = b_A,
    surface fraction of A = y_B b_A / (y_A b_B + y_B b_A),
    1 / total yield       = b_A / y_A + b_B / y_B.
A mixed layer of N_L atoms per area relaxes exponentially in ion fluence
with constant N_L / (y_A b_B + y_B b_A).
All parameters are round model values, not data for a material.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

b_A = 0.60
b_B = 1.0 - b_A
y_A, y_B = 3.0, 1.2
ion_flux = 1.0e19          # ions m^-2 s^-1
density = 6.0e28           # atoms m^-3
layer_depth = 2.0e-9       # m


def emitted_fraction(c, ya=y_A, yb=y_B):
    """Fraction of A among emitted atoms for surface fraction c."""
    return ya * c / (ya * c + yb * (1.0 - c))


# Derived formulas
rate_sum = y_A * b_B + y_B * b_A
c_steady = y_B * b_A / rate_sum
yield_steady = 1.0 / (b_A / y_A + b_B / y_B)
yield_fresh = y_A * b_A + y_B * b_B
speed = ion_flux * yield_steady / density
layer_atoms = density * layer_depth
relax_fluence = layer_atoms / rate_sum
relax_time = relax_fluence / ion_flux
excess_formula = layer_atoms * (b_A - c_steady)


def c_transient(multiple):
    """Surface fraction after a given multiple of the relaxation fluence."""
    return c_steady + (b_A - c_steady) * np.exp(-multiple)


# Test 1: random atomic columns, no mixing. Only the top atom of a column
# can leave; its exponential lifetime is set by its own component yield.
# Fluence is counted in ions per surface site.
rng = np.random.default_rng(12345)
columns, atoms = 100000, 60
is_A = rng.random((columns, atoms)) < b_A
lifetimes = rng.exponential(size=(columns, atoms)) / np.where(is_A, y_A, y_B)
leave_at = np.cumsum(lifetimes, axis=1)
assert leave_at[:, -1].min() > 10.0


def exposed_A(fluence):
    top = np.sum(leave_at <= fluence, axis=1)
    return is_A[np.arange(columns), top].mean()


mc_surface = exposed_A(10.0)
mc_early = exposed_A(0.5)
in_window = (leave_at > 5.0) & (leave_at <= 10.0)
mc_emitted = is_A[in_window].mean()
mc_yield = in_window.sum() / (columns * 5.0)
# Tolerances are about five standard errors of the sampling.
assert abs(mc_surface - c_steady) < 0.008
assert abs(mc_early - c_transient(0.5 * rate_sum)) < 0.008
assert abs(mc_emitted - b_A) < 0.003
assert abs(mc_yield - yield_steady) < 0.012


# Test 2: separate atom balances of a mixed layer, with emission counters.
# Atom numbers and fluence are both divided by layer_atoms.
def layer_balance(fluence, state):
    n_A, n_B = state[:2]
    out_A = y_A * n_A / (n_A + n_B)
    out_B = y_B * n_B / (n_A + n_B)
    supply = out_A + out_B
    return [b_A * supply - out_A, b_B * supply - out_B, out_A, out_B]


multiples = np.array([0.0, 1.0, 3.0, 5.0, 30.0])
layer = solve_ivp(layer_balance, (0.0, 30.0 / rate_sum),
                  [b_A, b_B, 0.0, 0.0], t_eval=multiples / rate_sum,
                  method="DOP853", rtol=1e-10, atol=1e-12)
assert layer.success
c_layer = layer.y[0] / (layer.y[0] + layer.y[1])
assert np.max(np.abs(c_layer - c_transient(multiples))) < 1e-7
count_A, count_B = layer.y[2, -1], layer.y[3, -1]
excess_count = layer_atoms * (count_A - b_A * (count_A + count_B))
assert abs(excess_count / excess_formula - 1.0) < 1e-6


# Test 3: time-dependent advection and diffusion below a moving surface.
# Lengths in nm, times in s; face_D[k] acts between cells k and k+1.
speed_nm = speed * 1e9
mix_nm = layer_depth * 1e9
D_nm = speed_nm * mix_nm
D_si = D_nm * 1e-18
cells = 300
h = 15.0 * mix_nm / cells


def run_profile(face_D):
    def change(time, c):
        ions = ion_flux / density * 1e9
        v = ions * (y_A * c[0] + y_B * (1.0 - c[0]))
        deeper = np.append(c[1:], b_A)
        toward = v * (c + deeper) / 2.0 + face_D * (deeper - c) / h
        above = np.concatenate(([ions * y_A * c[0]], toward[:-1]))
        return (toward - above) / h
    run = solve_ivp(change, (0.0, 100.0 * relax_time),
                    np.full(cells, b_A), method="BDF",
                    rtol=1e-7, atol=1e-9)
    assert run.success
    return run.y[:, -1]


profile = run_profile(np.full(cells, D_nm))
distance = h * np.arange(cells)
expected = b_A + (c_steady - b_A) * np.exp(-speed_nm * distance / D_nm)
assert abs(profile[0] - c_steady) < 1e-4
assert abs(emitted_fraction(profile[0]) - b_A) < 1e-4
assert np.max(np.abs(profile - expected)) < 3e-4   # grid error

face_depth = h * np.arange(1, cells + 1)
uneven_D = np.where(face_depth < 3.0, 4.0 * D_nm, 0.1 * D_nm)
profile_uneven = run_profile(uneven_D)
assert abs(profile_uneven[0] - c_steady) < 1e-4
assert abs(emitted_fraction(profile_uneven[0]) - b_A) < 1e-4
assert np.max(np.abs(profile_uneven - profile)) > 0.02


# Test 4: component yields that depend on surface composition.
def varying_yields(c):
    return y_A * (1.0 + 0.3 * (1.0 - c)), y_B * (1.0 + 0.5 * c)


def implicit_surface(c):
    ya, yb = varying_yields(c)
    return ya * c * b_B - yb * (1.0 - c) * b_A


def varying_balance(fluence, state):
    c = state[0]
    ya, yb = varying_yields(c)
    return [b_A * (ya * c + yb * (1.0 - c)) - ya * c]


c_varying = brentq(implicit_surface, 0.0, 1.0)
ya_var, yb_var = varying_yields(c_varying)
for start in (0.01, b_A, 0.99):
    run = solve_ivp(varying_balance, (0.0, 30.0), [start],
                    rtol=1e-9, atol=1e-11)
    c_end = run.y[0, -1]
    assert abs(c_end - c_varying) < 1e-6
    assert abs(emitted_fraction(c_end, *varying_yields(c_end)) - b_A) < 1e-6


# Test 5: finite film mixed throughout, with no bulk supply.
def film_loss(fluence, state):
    total = state[0] + state[1]
    return [-y_A * state[0] / total, -y_B * state[1] / total]


def half_gone(fluence, state):
    return state[0] + state[1] - 0.5


half_gone.terminal = True
film = solve_ivp(film_loss, (0.0, 0.4), [b_A, b_B], events=half_gone,
                 rtol=1e-10, atol=1e-12)
assert film.status == 1
film_A, film_B = film.y_events[0][0]
left_B = brentq(lambda s: b_A * s ** (y_A / y_B) + b_B * s - 0.5, 0.0, 1.0)
assert abs(film_B - b_B * left_B) < 1e-7
c_film = film_A / (film_A + film_B)
assert abs(emitted_fraction(c_film) - b_A) > 0.05

print("INPUTS (model parameters)")
print(f"bulk fraction of A: {b_A:.3f}; of B: {b_B:.3f}")
print(f"component yield y_A: {y_A:.3f}; y_B: {y_B:.3f} atoms/ion")
print(f"ion flux: {ion_flux:.3e} m^-2 s^-1")
print(f"atomic density: {density:.3e} m^-3")
print(f"altered-layer depth: {layer_depth:.3e} m")
print("FRESH SURFACE")
print(f"partial yield A: {y_A*b_A:.4f}; B: {y_B*b_B:.4f} atoms/ion")
print(f"total yield: {yield_fresh:.4f} atoms/ion")
print(f"emitted fraction of A: {emitted_fraction(b_A):.4f}")
print("STEADY STATE")
print(f"surface fraction of A: {c_steady:.4f}; of B: {1-c_steady:.4f}")
print(f"partial yield A: {y_A*c_steady:.4f} atoms/ion")
print(f"partial yield B: {y_B*(1-c_steady):.4f} atoms/ion")
print(f"total yield: {yield_steady:.4f} atoms/ion")
print(f"emitted fraction of A: {emitted_fraction(c_steady):.4f}")
print(f"recession speed: {speed:.4e} m/s = {speed*1e9:.4f} nm/s")
print("TRANSIENT OF THE MIXED LAYER")
print(f"layer atoms per area: {layer_atoms:.4e} m^-2")
print(f"relaxation rate sum y_A b_B + y_B b_A: {rate_sum:.4f} atoms/ion")
print(f"relaxation fluence: {relax_fluence:.4e} m^-2")
print(f"relaxation time: {relax_time:.4f} s")
print(f"excess emitted A, formula: {excess_formula:.4e} m^-2")
print(f"excess emitted A, counted: {excess_count:.4e} m^-2")
for m, c in zip(multiples[:4], c_layer[:4]):
    print(f"after {m:.0f} relaxation fluences: surface A {c:.4f}, "
          f"emitted A {emitted_fraction(c):.4f}")
print("RANDOM COLUMNS WITHOUT MIXING (sampled)")
print(f"surface A: {mc_surface:.4f}; emitted A: {mc_emitted:.4f}")
print(f"total yield: {mc_yield:.4f} atoms/ion")
print(f"surface A at 0.5 ions/site: {mc_early:.4f} sampled, "
      f"{c_transient(0.5*rate_sum):.4f} formula")
print("DIFFUSIVE MIXING (integrated in time)")
print(f"diffusion coefficient: {D_si:.4e} m^2/s")
print(f"decay depth D/v: {D_si/speed:.4e} m")
print(f"uniform D: surface A {profile[0]:.4f}, "
      f"emitted A {emitted_fraction(profile[0]):.4f}")
print(f"depth-dependent D: surface A {profile_uneven[0]:.4f}, "
      f"emitted A {emitted_fraction(profile_uneven[0]):.4f}")
print("COMPOSITION-DEPENDENT YIELDS")
print("y_A(c) = 3.0[1+0.3(1-c)], y_B(c) = 1.2[1+0.5c], c = surface A")
print(f"surface A: {c_varying:.4f}")
print(f"y_A: {ya_var:.4f}; y_B: {yb_var:.4f} atoms/ion")
print(f"emitted A: {emitted_fraction(c_varying, ya_var, yb_var):.4f}")
print("FINITE FULLY MIXED FILM, HALF OF ALL ATOMS REMOVED")
print(f"remaining fraction of A: {c_film:.4f}")
print(f"instantaneous emitted A: {emitted_fraction(c_film):.4f}")
print(f"mean emitted A so far: {(b_A-film_A)/0.5:.4f}")
print("all tests passed")
```

Output:

```
INPUTS (model parameters)
bulk fraction of A: 0.600; of B: 0.400
component yield y_A: 3.000; y_B: 1.200 atoms/ion
ion flux: 1.000e+19 m^-2 s^-1
atomic density: 6.000e+28 m^-3
altered-layer depth: 2.000e-09 m
FRESH SURFACE
partial yield A: 1.8000; B: 0.4800 atoms/ion
total yield: 2.2800 atoms/ion
emitted fraction of A: 0.7895
STEADY STATE
surface fraction of A: 0.3750; of B: 0.6250
partial yield A: 1.1250 atoms/ion
partial yield B: 0.7500 atoms/ion
total yield: 1.8750 atoms/ion
emitted fraction of A: 0.6000
recession speed: 3.1250e-10 m/s = 0.3125 nm/s
TRANSIENT OF THE MIXED LAYER
layer atoms per area: 1.2000e+20 m^-2
relaxation rate sum y_A b_B + y_B b_A: 1.9200 atoms/ion
relaxation fluence: 6.2500e+19 m^-2
relaxation time: 6.2500 s
excess emitted A, formula: 2.7000e+19 m^-2
excess emitted A, counted: 2.7000e+19 m^-2
after 0 relaxation fluences: surface A 0.6000, emitted A 0.7895
after 1 relaxation fluences: surface A 0.4578, emitted A 0.6785
after 3 relaxation fluences: surface A 0.3862, emitted A 0.6113
after 5 relaxation fluences: surface A 0.3765, emitted A 0.6016
RANDOM COLUMNS WITHOUT MIXING (sampled)
surface A: 0.3771; emitted A: 0.6002
total yield: 1.8764 atoms/ion
surface A at 0.5 ions/site: 0.4593 sampled, 0.4612 formula
DIFFUSIVE MIXING (integrated in time)
diffusion coefficient: 6.2500e-19 m^2/s
decay depth D/v: 2.0000e-09 m
uniform D: surface A 0.3750, emitted A 0.6000
depth-dependent D: surface A 0.3750, emitted A 0.6000
COMPOSITION-DEPENDENT YIELDS
y_A(c) = 3.0[1+0.3(1-c)], y_B(c) = 1.2[1+0.5c], c = surface A
surface A: 0.3750
y_A: 3.5625; y_B: 1.4250 atoms/ion
emitted A: 0.6000
FINITE FULLY MIXED FILM, HALF OF ALL ATOMS REMOVED
remaining fraction of A: 0.4565
instantaneous emitted A: 0.6774
mean emitted A so far: 0.7435
all tests passed
```
